# Event averages and time averages of coverage in kinetic Monte Carlo: a program that tests the result

```python
# Result under test: in rejection-free kinetic Monte Carlo (KMC) the plain
# average over events is <theta R>/<R>, not the time average <theta>.
# theta: coverage; R: total rate of leaving a state; N: number of sites;
# a, d: adsorption and desorption rates per site; p = a/(a+d).
# For N independent sites the event average is p + (1-2p)/(2N).
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import null_space
from scipy.optimize import brentq

rng = np.random.default_rng(12345)


def event_average(a, d, N, hop=0.0, bonds=0):
    """Derived event average, with optional hops along lattice bonds."""
    p = a / (a + d)
    A = 2 * N * a * d / (a + d)
    H = 2 * hop * bonds * p * (1 - p)
    return p + (1 - 2 * p) / N * (A / 2 + H) / (A + H)


def kmc(N, a, d, n_events):
    """Occupied count before each event, waiting time, total rate."""
    count = np.empty(n_events)
    wait = np.empty(n_events)
    total = np.empty(n_events)
    clock = rng.exponential(size=n_events)
    pick = rng.random(n_events)
    n = 0
    for i in range(n_events):
        R = a * (N - n) + d * n
        count[i], wait[i], total[i] = n, clock[i] / R, R
        n += 1 if pick[i] * R < a * (N - n) else -1
    return count, wait, total


# --- One site and ten sites, rates 1 and 9 ---
a0, d0 = 1.0, 9.0
p0 = a0 / (a0 + d0)
n_events = 200000
c1, w1, r1 = kmc(1, a0, d0, n_events)
one_event = c1.mean()
one_time = (c1 * w1).sum() / w1.sum()
one_shifted = (c1[1:] * w1[:-1]).sum() / w1[:-1].sum()
assert abs(one_event - event_average(a0, d0, 1)) < 1e-4
assert abs(one_time - p0) < 0.003
assert abs(one_shifted - (1 - p0)) < 0.003

c10, w10, r10 = kmc(10, a0, d0, n_events)
ten_event = c10.mean() / 10
ten_time = (c10 * w10).sum() / w10.sum() / 10
ten_inverse = (c10 / r10).sum() / (1 / r10).sum() / 10
assert abs(ten_event - event_average(a0, d0, 10)) < 0.003
assert abs(ten_time - p0) < 0.003
assert abs(ten_inverse - p0) < 0.003

# --- Constant trial rate, rejected trials counted ---
trial_rate = max(a0, d0)
state, occupied_trials = 0, 0
for u in rng.random(n_events):
    occupied_trials += state
    if u * trial_rate < (d0 if state else a0):
        state = 1 - state
trial_average = occupied_trials / n_events
assert abs(trial_average - p0) < 0.004

# --- Sampling error of the time average of one site ---
pairs, replicas = 400, 20000
empty_time = rng.gamma(pairs, 1 / a0, replicas)
full_time = rng.gamma(pairs, 1 / d0, replicas)
error_sampled = (full_time / (empty_time + full_time)).std()
error_formula = p0 * (1 - p0) * np.sqrt(2 / pairs)
assert abs(error_sampled / error_formula - 1) < 0.03


# --- Explicit generator and jump chain of a six-site ring ---
def ring_averages(N, a, d, hop):
    size = 2**N
    W = np.zeros((size, size))
    for s in range(size):
        for i in range(N):
            W[s, s ^ (1 << i)] += d if (s >> i) & 1 else a
            j = (i + 1) % N
            if ((s >> i) & 1) != ((s >> j) & 1):
                W[s, s ^ (1 << i) ^ (1 << j)] += hop
    R = W.sum(axis=1)
    theta = np.array([bin(s).count("1") / N for s in range(size)])
    results = []
    for M in (W - np.diag(R), W / R[:, None] - np.eye(size)):
        vec = null_space(M.T)
        assert vec.shape[1] == 1
        vec = vec[:, 0] / vec[:, 0].sum()
        results.append(vec @ theta)
    return results


for hop in (0.0, 5.0):
    ring_time, ring_event = ring_averages(6, a0, d0, hop)
    assert abs(ring_time - p0) < 1e-9
    assert abs(ring_event - event_average(a0, d0, 6, hop, 6)) < 1e-9

# --- HCl on TiN: round model parameters in a rough real regime ---
T = 623.0                 # K, surface and gas
pressure_torr = 0.010     # HCl partial pressure
mass_u = 36.46            # HCl molar mass in g/mol
lattice_nm = 0.42         # rough TiN lattice constant
sticking = 0.1
binding_eV = 1.2
prefactor = 1e13          # 1/s
kT_eV = const.k * T / const.e
mass = mass_u * const.atomic_mass
pressure = pressure_torr * const.torr
flux = pressure / np.sqrt(2 * np.pi * mass * const.k * T)
speed = np.sqrt(const.k * T / mass)
mean_in = quad(lambda x: x * np.exp(-x * x / 2) / np.sqrt(2 * np.pi),
               0, np.inf)[0]
assert abs(pressure / (const.k * T) * speed * mean_in / flux - 1) < 1e-7
site_nm2 = lattice_nm**2 / 2   # one metal site per half square cell
a = sticking * flux * site_nm2 * 1e-18
d = prefactor * np.exp(-binding_eV / kT_eV)
p = a / (a + d)

# --- Pulse and purge on a large lattice ---
t_on, t_off = 0.1, 0.9    # s


def cycle_formula():
    k = a + d
    E1 = -np.expm1(-k * t_on) / k
    E2 = -np.expm1(-2 * k * t_on) / (2 * k)
    I1 = p * (t_on - E1)
    I2 = p * p * (t_on - 2 * E1 + E2)
    end = p * -np.expm1(-k * t_on)
    pulse_events = a * t_on + (d - a) * I1
    time_avg = (I1 + end / d) / (t_on + t_off)
    weighted = a * I1 + (d - a) * I2 + end**2 / 2
    return time_avg, weighted / (pulse_events + end), pulse_events, end


def cycle_ode(tail):
    """Rate equation; tail is the pressure decay time after the pulse."""
    def make_rhs(ads):
        def rhs(t, y):
            r = ads(t) * (1 - y[0]) + d * y[0]
            return [ads(t) * (1 - y[0]) - d * y[0], y[0], r, y[0] * r]
        return rhs

    def ads_purge(t):
        return a * np.exp(-t / tail) if tail > 0 else 0.0

    y = [0.0, 0.0, 0.0, 0.0]
    for ads, length in ((lambda t: a, t_on), (ads_purge, t_off)):
        sol = solve_ivp(make_rhs(ads), (0, length), y, method="LSODA",
                        rtol=1e-8, atol=1e-11)
        assert sol.success
        y = sol.y[:, -1]
    return y[1] / (t_on + t_off), y[3] / y[2]


def cycle_kmc(N, cycles):
    n, area, events, count_sum = 0, 0.0, 0, 0
    for _ in range(cycles):
        for ads, length in ((a, t_on), (0.0, t_off)):
            t = 0.0
            while True:
                R = ads * (N - n) + d * n
                dt = rng.exponential() / R if R > 0 else np.inf
                if t + dt >= length:
                    area += n * (length - t)
                    break
                area += n * dt
                t += dt
                events += 1
                count_sum += n
                n += 1 if rng.random() * R < ads * (N - n) else -1
    return area / (N * cycles * (t_on + t_off)), count_sum / (N * events)


cyc_time, cyc_event, pulse_events, purge_events = cycle_formula()
ode_time, ode_event = cycle_ode(0.0)
assert abs(ode_time / cyc_time - 1) < 1e-4
assert abs(ode_event / cyc_event - 1) < 1e-4
big_N = 1024
sim_time, sim_event = cycle_kmc(big_N, 3)
assert abs(sim_time - cyc_time) < 0.0005
assert abs(sim_event - cyc_event) < 0.005

# --- Sizes of neglected effects ---
tail = 0.05               # s
tail_time, tail_event = cycle_ode(tail)
slow_extra = tail * np.log(1 + a / d) / (t_on + t_off)
assert abs((tail_time - cyc_time) / slow_extra - 1) < 0.05

shift_eV = 0.1
p_strong = a / (a + d * np.exp(-shift_eV / kT_eV))
p_weak = a / (a + d * np.exp(shift_eV / kT_eV))
T_cold = 300.0
a_cold = a * np.sqrt(T / T_cold)
p_cold = a_cold / (a_cold + d)

root = np.sqrt(a / d)
pair_coverage = 2 * root / (1 + 2 * root)
x = brentq(lambda y: a * (1 - 2 * y)**2 - d * y * y, 0, 0.5)
assert abs(2 * x - pair_coverage) < 1e-9

hop_barrier = 0.9         # eV
hop_rate = prefactor * np.exp(-hop_barrier / kT_eV)
hop_event = event_average(a, d, 16, hop_rate, 32)

# Repulsion raises the desorption rate on a 4 x 4 periodic lattice.
repulsion = 0.05          # eV per occupied neighbour
s = np.arange(2**16)
occ = (s[:, None] >> np.arange(16)) & 1
grid = occ.reshape(-1, 4, 4)
near = sum(np.roll(grid, step, axis) for step in (1, -1)
           for axis in (1, 2)).reshape(-1, 16)
flip = np.where(occ == 1, d * np.exp(repulsion * near / kT_eV), a)
number = occ.sum(axis=1)
pair_count = (occ * near).sum(axis=1) / 2
prob = (a / d)**number * np.exp(-repulsion * pair_count / kT_eV)
prob /= prob.sum()
leave = flip.sum(axis=1)
inflow = np.zeros(len(s))
for i in range(16):
    other = s ^ (1 << i)
    inflow += prob[other] * flip[other, i]
assert np.allclose(inflow, prob * leave, rtol=1e-9, atol=0)
rep_time = (prob * number).sum() / 16
rep_event = (prob * leave * number).sum() / (prob * leave).sum() / 16

# --- Output ---
print(f"model rates a, d: {a0:.0f}, {d0:.0f} (inverse time units)")
print(f"one site, exact time average: {p0:.4f}")
print(f"KMC events in each run: {n_events}")
print(f"one site, KMC event average: {one_event:.4f}")
print(f"one site, KMC time average: {one_time:.4f}")
print(f"one site, wait given to new state: {one_shifted:.4f}")
print(f"one site, average over trials with nulls: {trial_average:.4f}")
for N in (1, 10, 100, 10000):
    print(f"event average formula, N={N}: {event_average(a0, d0, N):.5f}")
print(f"ten sites, KMC event average: {ten_event:.4f}")
print(f"ten sites, KMC time average: {ten_time:.4f}")
print(f"ten sites, KMC average weighted by 1/R: {ten_inverse:.4f}")
print(f"standard error, {pairs} pairs, formula: {error_formula:.5f}")
print(f"standard error, {pairs} pairs, sampled: {error_sampled:.5f}")
print(f"temperature: {T:.0f} K; kT: {kT_eV:.5f} eV")
print(f"HCl pressure: {pressure_torr * 1000:.1f} mTorr")
print(f"HCl molar mass: {mass_u:.2f} g/mol")
print(f"TiN lattice constant (rough): {lattice_nm:.2f} nm")
print(f"site area: {site_nm2:.4f} nm2")
print(f"sticking: {sticking:.2f}; binding: {binding_eV:.2f} eV")
print(f"desorption prefactor: {prefactor:.1e} 1/s")
print(f"HCl flux: {flux * 1e-4:.3e} 1/(cm2 s)")
print(f"adsorption rate: {a:.1f} 1/s")
print(f"desorption rate: {d:.1f} 1/s")
print(f"mean empty stay: {1000 / a:.3f} ms")
print(f"mean occupied stay: {1000 / d:.3f} ms")
print(f"HCl time-average coverage: {p:.4f}")
for N in (1, 16, big_N):
    print(f"HCl event average, N={N}: {event_average(a, d, N):.4f}")
print(f"pulse: {t_on:.1f} s; purge: {t_off:.1f} s")
print(f"events per site in pulse: {pulse_events:.2f}")
print(f"events per site in purge: {purge_events:.4f}")
print(f"cycle time average, formula: {cyc_time:.5f}")
print(f"cycle event average, formula: {cyc_event:.5f}")
print(f"cycle event/time ratio: {cyc_event / cyc_time:.2f}")
print(f"cycle time average, KMC N={big_N}: {sim_time:.5f}")
print(f"cycle event average, KMC N={big_N}: {sim_event:.5f}")
print(f"pressure tail: {tail:.2f} s")
print(f"cycle time average with tail: {tail_time:.5f}")
print(f"cycle event average with tail: {tail_event:.5f}")
print(f"coverage, binding +{shift_eV:.1f} eV: {p_strong:.4f}")
print(f"coverage, binding -{shift_eV:.1f} eV: {p_weak:.4f}")
print(f"coverage, gas at {T_cold:.0f} K: {p_cold:.4f}")
print(f"occupied fraction if HCl dissociates: {pair_coverage:.4f}")
print(f"hop barrier: {hop_barrier:.2f} eV; hop rate: {hop_rate:.3e} 1/s")
print(f"event average with hops, N=16: {hop_event:.4f}")
print(f"neighbour repulsion: {repulsion:.2f} eV")
print(f"time average with repulsion, N=16: {rep_time:.4f}")
print(f"event average with repulsion, N=16: {rep_event:.4f}")
print("tests ok")
```

Output:

```
model rates a, d: 1, 9 (inverse time units)
one site, exact time average: 0.1000
KMC events in each run: 200000
one site, KMC event average: 0.5000
one site, KMC time average: 0.0996
one site, wait given to new state: 0.9004
one site, average over trials with nulls: 0.1005
event average formula, N=1: 0.50000
event average formula, N=10: 0.14000
event average formula, N=100: 0.10400
event average formula, N=10000: 0.10004
ten sites, KMC event average: 0.1392
ten sites, KMC time average: 0.0996
ten sites, KMC average weighted by 1/R: 0.0993
standard error, 400 pairs, formula: 0.00636
standard error, 400 pairs, sampled: 0.00639
temperature: 623 K; kT: 0.05369 eV
HCl pressure: 10.0 mTorr
HCl molar mass: 36.46 g/mol
TiN lattice constant (rough): 0.42 nm
site area: 0.0882 nm2
sticking: 0.10; binding: 1.20 eV
desorption prefactor: 1.0e+13 1/s
HCl flux: 2.331e+18 1/(cm2 s)
adsorption rate: 205.6 1/s
desorption rate: 1961.4 1/s
mean empty stay: 4.864 ms
mean occupied stay: 0.510 ms
HCl time-average coverage: 0.0949
HCl event average, N=1: 0.5000
HCl event average, N=16: 0.1202
HCl event average, N=1024: 0.0953
pulse: 0.1 s; purge: 0.9 s
events per site in pulse: 37.14
events per site in purge: 0.0949
cycle time average, formula: 0.00949
cycle event average, formula: 0.09441
cycle event/time ratio: 9.95
cycle time average, KMC N=1024: 0.00948
cycle event average, KMC N=1024: 0.09464
pressure tail: 0.05 s
cycle time average with tail: 0.01447
cycle event average with tail: 0.07865
coverage, binding +0.1 eV: 0.4030
coverage, binding -0.1 eV: 0.0160
coverage, gas at 300 K: 0.1312
occupied fraction if HCl dissociates: 0.3930
hop barrier: 0.90 eV; hop rate: 5.241e+05 1/s
event average with hops, N=16: 0.1455
neighbour repulsion: 0.05 eV
time average with repulsion, N=16: 0.0787
event average with repulsion, N=16: 0.1058
tests ok
```
